**Exciton Mott density from the Yukawa binding threshold**

The program evaluates $n_M=\varepsilon kT/(2e^2c^2a^2)=kT/(16\pi c^2Ra^3)$, where $\varepsilon$ is the static permittivity, $a$ the exciton Bohr radius, $R$ the exciton Rydberg and $c$ the smallest ratio of screening length to $a$ that allows binding. It asserts that the trial-function matrices agree with quadrature and that the variational threshold agrees with direct integration of the zero-energy equation, which gives $c=0.8399$. It also asserts that a separate threshold search, using the Fourier-transformed screened interaction, reproduces $n_M$. A finite-difference calculation is asserted to find a bound state at half the Mott density and none at 1.1 times it. For rough GaAs parameters at 77 K the output is $n_M=2.51\times10^{16}\ \mathrm{cm^{-3}}$. Fermi statistics in the screening raise this by 8.2% and finite-wavelength screening by 7.4%, each taken separately and without Pauli blocking of the exciton's own states, while an averaged hole mass lowers it to $1.46\times10^{16}\ \mathrm{cm^{-3}}$. The Debye sphere holds only 0.19 carriers at threshold, so the result is an order-of-magnitude estimate.

## Program and output

```python
# Result under test: the exciton Mott density from Debye screening,
#   n_M = eps k T / (2 e^2 c^2 a^2) = k T / (16 pi c^2 R a^3),
# n_M: density of free electron-hole pairs at which the exciton unbinds,
# eps: static permittivity, a: exciton Bohr radius, R: exciton Rydberg,
# c: least (screening length)/a for which a Yukawa potential binds.
# Both electrons and holes screen. Material parameters are rough GaAs values.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import dawsn

eps_r, me_rel, mhh_rel, mlh_rel, T = 12.9, 0.067, 0.5, 0.08, 77.0
e, hbar, m0 = sc.e, sc.hbar, sc.m_e
eps, kT = eps_r * sc.epsilon_0, sc.k * T
m_e, m_h = me_rel * m0, mhh_rel * m0
meV = 1e-3 * e


def bohr_radius(mu):
    return 4 * np.pi * eps * hbar**2 / (mu * e**2)


mu = m_e * m_h / (m_e + m_h)
a = bohr_radius(mu)
R = hbar**2 / (2 * mu * a**2)


# ---- Yukawa threshold: trial functions 1 - exp(-k x), x = r/lambda ----
def trial_matrices(size):
    k = np.arange(1, size + 1, dtype=float)
    j = k[:, None]
    return j * k / (j + k), np.log((1 + j) * (1 + k) / (1 + j + k))


def trial_G(size):
    K, P = trial_matrices(size)
    return 1 / eigh(P, K, eigvals_only=True)[-1]


K2, P2 = trial_matrices(2)
for i in (1, 2):
    for j in (1, 2):
        kin = quad(lambda x: i * j * np.exp(-(i + j) * x), 0, 50)[0]
        pot = quad(lambda x: np.expm1(-i * x) * np.expm1(-j * x)
                   * np.exp(-x) / x, 0, 50)[0]
        assert abs(kin - K2[i - 1, j - 1]) < 1e-7
        assert abs(pot - P2[i - 1, j - 1]) < 1e-7


def final_slope(G):
    # zero-energy radial equation u'' = -G exp(-x) u / x
    x0 = 1e-6
    sol = solve_ivp(lambda x, y: [y[1], -G * np.exp(-x) * y[0] / x],
                    (x0, 40), [x0, 1 - G * x0], method="DOP853",
                    rtol=1e-10, atol=1e-12)
    return sol.y[1, -1]


G_c = brentq(final_slope, 1.4, 2.0, xtol=1e-10)
c = G_c / 2
G1, G2, G6 = trial_G(1), trial_G(2), trial_G(6)
assert G1 > G2 > G6 > G_c - 1e-5      # variational bounds from above
assert abs(G6 - G_c) < 1e-4
assert abs(G1 - 1 / (2 * np.log(4 / 3))) < 1e-10
det_K, det_P = np.linalg.det(K2), np.linalg.det(P2)
mixed = K2[0, 0] * P2[1, 1] + K2[1, 1] * P2[0, 0] - 2 * K2[0, 1] * P2[0, 1]
G2_quadratic = (mixed - np.sqrt(mixed**2 - 4 * det_K * det_P)) / (2 * det_P)
assert abs(G2_quadratic - G2) < 1e-8

# ---- Mott density ----
lam = c * a
n_M = eps * kT / (2 * e**2 * lam**2)
n_compact = kT / (16 * np.pi * c**2 * R * a**3)
assert abs(n_compact / n_M - 1) < 1e-10
assert 1e22 < n_M < 1e23

# Independent threshold search from the screened interaction in q space.
# Lengths in units of a; q is the wave number times a.
dq = 0.02
q = (np.arange(3000) + 0.5) * dq
nodes, weights = np.polynomial.legendre.leggauss(160)
r, wr = 12.5 * (nodes + 1), 12.5 * weights
sin_qr = np.sin(np.outer(r, q))
k_index = np.arange(1, 7)
phi = -np.expm1(-np.outer(k_index, r) / c)
K6 = trial_matrices(6)[0] / c


def maxwell_response(mass):
    y = hbar * q / (a * np.sqrt(8 * mass * kT))
    return dawsn(y) / y


def screening_factor(n, response_sum):
    kappa2 = a**2 * n * e**2 / (eps * kT) * response_sum
    return 1 - 2 / np.pi * dq * (sin_qr @ (kappa2 / (q * (q**2 + kappa2))))


def binding_margin(n, response_sum):
    s = screening_factor(n, response_sum)
    P = (phi * (2 * s / r * wr)) @ phi.T
    return eigh(P, K6, eigvals_only=True)[-1] - 1


static_sum = 2 * np.ones_like(q)
assert np.max(np.abs(screening_factor(n_M, static_sum)
                     - np.exp(-r * a / lam))) < 1e-3
n_search = brentq(lambda n: binding_margin(n, static_sum), 0.3 * n_M, 5 * n_M)
assert abs(n_search / n_M - 1) < 2e-3   # cutoff of the q integral

# Static response of a Maxwellian gas from its momentum integral
for Q in (0.4, 1.5, 4.0):
    direct = quad(lambda t: (np.exp(-(t - Q / 2)**2) - np.exp(-(t + Q / 2)**2))
                  / (2 * t * Q * np.sqrt(np.pi)), 1e-12, 15)[0] * 2
    assert abs(direct - dawsn(Q / 2) / (Q / 2)) < 1e-6
quantum_sum = maxwell_response(m_e) + maxwell_response(m_h)
n_quantum = brentq(lambda n: binding_margin(n, quantum_sum),
                   0.3 * n_M, 30 * n_M)
assert n_quantum > n_M


# ---- Binding energy against density, by finite differences ----
def lowest_energy(density_ratio, h=0.02, box=60.0):
    x = h * np.arange(1, int(round(box / h)))
    length = np.inf if density_ratio == 0 else c / np.sqrt(density_ratio)
    diagonal = 2 / h**2 - 2 * np.exp(-x / length) / x
    return eigh_tridiagonal(diagonal, -np.ones(len(x) - 1) / h**2,
                            eigvals_only=True, select="i",
                            select_range=(0, 0))[0]


ratios = (0, 0.01, 0.1, 0.5)
energies = [lowest_energy(x) for x in ratios]
mesh_shift = lowest_energy(0.5, h=0.01) - energies[-1]
assert abs(energies[0] + 1) < 1e-3
assert all(np.diff(energies) > 0) and energies[-1] < 0
assert lowest_energy(1.1) > 0
assert abs(mesh_shift) < 1e-3

# ---- Fermi statistics in the screening ----
t_nodes, t_weights = np.polynomial.legendre.leggauss(200)
t, wt = 4.5 * (t_nodes + 1), 4.5 * t_weights


def fermi_half(eta):
    return 4 / np.sqrt(np.pi) * np.sum(wt * t**2 / (np.exp(t**2 - eta) + 1))


def fermi_minus_half(eta):
    return 2 / np.sqrt(np.pi) * np.sum(wt / (np.exp(t**2 - eta) + 1))


slope = (fermi_half(0.3 + 1e-4) - fermi_half(0.3 - 1e-4)) / 2e-4
assert abs(slope - fermi_minus_half(0.3)) < 1e-6


def band_density(mass):
    return 2 * (mass * kT / (2 * np.pi * hbar**2))**1.5


def fermi_kappa2(n):
    total = 0.0
    for mass in (m_e, m_h):
        N = band_density(mass)
        eta = brentq(lambda z: np.log(N * fermi_half(z) / n), -30, 12)
        total += N * fermi_minus_half(eta)
    return e**2 * total / (eps * kT)


n_dilute = 1e-4 * n_M
assert abs(fermi_kappa2(n_dilute) * eps * kT
           / (2 * n_dilute * e**2) - 1) < 1e-4
n_fermi = brentq(lambda n: fermi_kappa2(n) * lam**2 - 1, 0.5 * n_M, 5 * n_M)
assert n_fermi > n_M

# ---- Other limits of the model ----
in_sphere = 4 * np.pi / 3 * lam**3 * 2 * n_M
assert abs(in_sphere - c * kT / (6 * R)) < 1e-10
potential_ratio = e**2 * np.exp(-1) / (4 * np.pi * eps * lam * kT)
mh_average = 2 * m0 / (1 / mhh_rel + 1 / mlh_rel)
mu_average = m_e * mh_average / (m_e + mh_average)
a_average = bohr_radius(mu_average)
n_average = eps * kT / (2 * e**2 * (c * a_average)**2)
n_one_species = eps * kT / (e**2 * lam**2)
plasma_pair = hbar * np.sqrt(n_M * e**2 / (eps * mu))
plasma_hole = hbar * np.sqrt(n_M * e**2 / (eps * m_h))


def thermal_length(mass):
    return sc.h / np.sqrt(2 * np.pi * mass * kT)


# mass action with spin weights 2, 2 and 4, binding energy tending to zero
mass_action = (4 / thermal_length(m_e + m_h)**3
               / (2 / thermal_length(m_e)**3 * 2 / thermal_length(m_h)**3))
assert abs(mass_action / thermal_length(mu)**3 - 1) < 1e-10
n_bound = n_M**2 * mass_action


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


def show_n(label, value):
    show(label, value * 1e-6, "cm^-3", ".2e")


show("relative permittivity (rough)", eps_r, fmt=".1f")
show("electron mass (rough)", me_rel, "m0", ".3f")
show("heavy-hole mass (rough)", mhh_rel, "m0", ".2f")
show("light-hole mass (rough)", mlh_rel, "m0", ".2f")
show("temperature", T, "K", ".0f")
show("reduced mass", mu / m0, "m0")
show("exciton Bohr radius a", a * 1e9, "nm", ".2f")
show("exciton Rydberg R", R / meV, "meV", ".2f")
show("thermal energy kT", kT / meV, "meV", ".2f")
show("kT/R", kT / R, fmt=".3f")
for i, j in ((0, 0), (0, 1), (1, 1)):
    print(f"trial K{i+1}{j+1}, P{i+1}{j+1}: {K2[i, j]:.6f}, {P2[i, j]:.6f}")
show("det K", det_K, fmt=".6f")
show("mixed coefficient", mixed, fmt=".6f")
show("det P", det_P, fmt=".6f")
for size, G in ((1, G1), (2, G2), (6, G6)):
    print(f"{size} trial function(s): G = {G:.5f}, lambda/a = {G/2:.5f}")
print(f"integrated threshold: G = {G_c:.5f}, c = {c:.5f}")
show("threshold screening length", lam * 1e9, "nm", ".2f")
show_n("Mott density n_M, both species screen", n_M)
show("Mott density n_M in SI", n_M, "m^-3", ".2e")
show_n("n_M from independent threshold search", n_search)
show_n("density if only one species screens", n_one_species)
for ratio, energy in zip(ratios, energies):
    show(f"binding energy at n/n_M = {ratio}", -energy * R / meV, "meV", ".3f")
show("mesh-halving shift of energy at 0.5", mesh_shift * R / meV,
     "meV", ".1e")
show("carriers in Debye sphere", in_sphere, fmt=".3f")
show("potential energy at r=lambda over kT", potential_ratio, fmt=".3f")
show_n("conduction-band effective density", band_density(m_e))
show("n_M over that density", n_M / band_density(m_e), fmt=".3f")
show_n("threshold with Fermi statistics", n_fermi)
show("ratio to n_M", n_fermi / n_M, fmt=".3f")
show_n("threshold with finite-wavelength response", n_quantum)
show("ratio to n_M", n_quantum / n_M, fmt=".3f")
show("average-hole reduced mass", mu_average / m0, "m0")
show("average-hole Bohr radius", a_average * 1e9, "nm", ".2f")
show_n("threshold with average hole mass", n_average)
show("ratio to n_M", n_average / n_M, fmt=".3f")
show("electron-hole plasma energy", plasma_pair / meV, "meV", ".2f")
show("hole-only plasma energy", plasma_hole / meV, "meV", ".2f")
show_n("bound pairs just below threshold, unit weight", n_bound)
print("all assertions hold")
```

It prints:

```
relative permittivity (rough): 12.9
electron mass (rough): 0.067 m0
heavy-hole mass (rough): 0.50 m0
light-hole mass (rough): 0.08 m0
temperature: 77 K
reduced mass: 0.0591 m0
exciton Bohr radius a: 11.55 nm
exciton Rydberg R: 4.83 meV
thermal energy kT: 6.64 meV
kT/R: 1.374
trial K11, P11: 0.500000, 0.287682
trial K12, P12: 0.666667, 0.405465
trial K22, P22: 1.000000, 0.587787
det K: 0.055556
mixed coefficient: 0.040955
det P: 0.004694
1 trial function(s): G = 1.73803, lambda/a = 0.86901
2 trial function(s): G = 1.67993, lambda/a = 0.83997
6 trial function(s): G = 1.67981, lambda/a = 0.83990
integrated threshold: G = 1.67981, c = 0.83990
threshold screening length: 9.70 nm
Mott density n_M, both species screen: 2.51e+16 cm^-3
Mott density n_M in SI: 2.51e+22 m^-3
n_M from independent threshold search: 2.51e+16 cm^-3
density if only one species screens: 5.02e+16 cm^-3
binding energy at n/n_M = 0: 4.830 meV
binding energy at n/n_M = 0.01: 3.776 meV
binding energy at n/n_M = 0.1: 2.043 meV
binding energy at n/n_M = 0.5: 0.341 meV
mesh-halving shift of energy at 0.5: -1.8e-04 meV
carriers in Debye sphere: 0.192
potential energy at r=lambda over kT: 0.638
conduction-band effective density: 5.66e+16 cm^-3
n_M over that density: 0.444
threshold with Fermi statistics: 2.72e+16 cm^-3
ratio to n_M: 1.082
threshold with finite-wavelength response: 2.70e+16 cm^-3
ratio to n_M: 1.074
average-hole reduced mass: 0.0451 m0
average-hole Bohr radius: 15.14 nm
threshold with average hole mass: 1.46e+16 cm^-3
ratio to n_M: 0.583
electron-hole plasma energy: 6.74 meV
hole-only plasma energy: 2.32 meV
bound pairs just below threshold, unit weight: 2.69e+16 cm^-3
all assertions hold
```
